Half-occupied core levels and metal-to-oxide shifts from Janak's theorem

When a magnesium surface oxidizes, the photoelectron line of its 1s level moves. To compute the shift from total energies one subtracts energies of states with and without a core hole, twice: once for the metal and once for the oxide. A cheaper route takes a single Kohn-Sham eigenvalue in each material, with half an electron in the core orbital. Why should an eigenvalue at an occupation that no real state has give an energy difference between two real states, and how large is the error?

Let E(n) be the self-consistent energy when one core spin-orbital holds n electrons, 0 ≤ n ≤ 1. The nuclei and all other occupations are fixed; the orbitals readjust at each n. The binding energy relative to vacuum is

B = E(0) − E(1).

Let ε(n) be the core eigenvalue and primes denote derivatives with respect to n. The result to be derived is

B = −ε(1/2) − R, R = E'''(1/2)/24 + higher odd derivatives. (1)

Writing Δ for oxide minus metal, the shift is

ΔB = −Δε(1/2) − ΔR. (2)

The error of the shift is thus the difference of two remainders, not either one alone. Its leading term is the difference of the two third derivatives, divided by 24. Since n is a pure number, every derivative of E is an energy, and (1) has the same form in any energy unit.

**First derivation: integrating Janak's theorem**

In Rydberg atomic units the Kohn-Sham energy is

E = Σᵢ nᵢ⟨ψᵢ|−∇² + v_ext|ψᵢ⟩ + ∬ρ(r)ρ(r')/|r − r'| dr dr' + E_xc[ρ↑, ρ↓],

where ρ↑ and ρ↓ are the spin densities, each the sum of nᵢ|ψᵢ|² over its own spin, and ρ is their sum. The repulsion between nuclei is constant and is left out. The orbitals are orthonormal and obey hψᵢ = εᵢψᵢ, with

h = −∇² + v_ext + 2∫ρ(r')/|r − r'| dr' + v_xc.

Here v_xc is the derivative of E_xc with respect to the density of the orbital's own spin.

Raise the core occupation n by dn. The energy changes explicitly, through the factor n, and implicitly, through the orbitals. In both cases the change of the Hartree and exchange-correlation energies is their potential times the change of density, so the potentials combine with the one-electron terms into h:

dE/dn = ⟨ψ_c|h|ψ_c⟩ + Σᵢ nᵢ[⟨∂ψᵢ/∂n|h|ψᵢ⟩ + ⟨ψᵢ|h|∂ψᵢ/∂n⟩].

Using hψᵢ = εᵢψᵢ in the bracket gives

Σᵢ nᵢεᵢ ∂⟨ψᵢ|ψᵢ⟩/∂n = 0,

because the norm stays equal to one. What remains is Janak's theorem,

dE/dn = ε(n). (3)

The argument needs a stationary solution, not a minimum. This matters because a state with a core hole is not the lowest state of its electron number. The theorem also holds in a fixed finite basis, where ∂ψᵢ/∂n stays inside the space in which the eigenvalue equation is solved.

Integrating (3) over the core occupation gives

B = −∫₀¹ ε(n) dn. (4)

Put n = 1/2 + x and expand ε about the midpoint:

ε(1/2 + x) = ε + xε' + x²ε''/2 + x³ε'''/6 + x⁴ε''''/24 + …,

with all coefficients taken at n = 1/2. Integrate from x = −h/2 to h/2, where h = 1 is the full range and smaller h will serve to check the law. Odd powers of x cancel. The even ones give

∫x² dx = h³/12, ∫x⁴ dx = h⁵/80.

Since ε'' = E''' and ε'''' = E⁽⁵⁾, the energy change over the interval is

E(1/2 + h/2) − E(1/2 − h/2) = hε(1/2) + R(h),
R(h) = h³E'''/24 + h⁵E⁽⁵⁾/1920 + … (5)

At h = 1 the left side is E(1) − E(0) = −B, which is (1). The second derivative of E has dropped out by symmetry about the midpoint. The eigenvalue of the intact system lacks this symmetry. Expanding E(0) about n = 1 gives

B = −ε(1) + E''(1)/2 − E'''(1)/6 + …, (6)

so its error starts one order earlier.

"Leading" in (5) refers to powers of h. At h = 1 no small parameter remains, and the third derivative dominates only if the higher derivatives grow slowly enough.

**Second derivation: integration by parts from the end points**

This route starts from the third derivative and uses no series. On the upper half of the range, integrate by parts twice:

∫_{1/2}^{1} [(1 − n)²/2]E''' dn
= −E''(1/2)/8 + ∫_{1/2}^{1} (1 − n)E'' dn
= −E''(1/2)/8 − E'(1/2)/2 + E(1) − E(1/2).

The boundary terms at n = 1 vanish because of the factor 1 − n. On the lower half, the factor n removes those at n = 0:

∫₀^{1/2} (n²/2)E''' dn
= E''(1/2)/8 − ∫₀^{1/2} nE'' dn
= E''(1/2)/8 − E'(1/2)/2 + E(1/2) − E(0).

Add the two lines. The second derivatives and the midpoint energies cancel, leaving

E(1) − E(0) − E'(1/2) = ∫₀¹ K(n)E'''(n) dn, K(n) = [min(n, 1 − n)]²/2.

Janak's theorem is now used at one point, E'(1/2) = ε(1/2), so the right side is R:

R = ∫₀¹ K(n)E'''(n) dn. (7)

The weight K is never negative, peaks at half occupation, and has the area

∫₀¹ K dn = 2∫₀^{1/2} (n²/2) dn = 1/24.

If E''' varies little over the range, it can be taken out of the integral at its midpoint value, and (1) follows again. If it varies but stays bounded, then |R| ≤ max|E'''|/24. For the shift,

ΔR = ∫₀¹ K(n)ΔE'''(n) dn, |ΔR| ≤ max|ΔE'''|/24. (8)

Large errors in the two binding energies therefore do no harm to the shift if the two curves E'''(n) nearly coincide.

**What each derivation assumes**

The first derivation uses Janak's theorem throughout the range, and the series at h = 1 must converge up to the end points. In return it gives the size of each successive term. The second needs the theorem at half occupation and an E''' for which the integral (7) exists. It gives the whole remainder, but evaluating that remainder requires E''' at all n.

A limiting case shows the bound failing while both expressions for R survive. Take Slater exchange for one spin, −C∫ρ↑^{4/3} dr with C > 0. Freeze the orbitals and suppose that the core orbital is the sole occupied orbital of its spin. The exchange energy is then −An^{4/3}, with A > 0. Its third derivative, (8/27)An^{−5/3}, diverges at n = 0. The bound max|E'''|/24 becomes useless, yet (7) stays finite, because K supplies a factor n². Direct evaluation gives

R = A[(4/3)2^{−1/3} − 1], E'''(1/2)/24 = A·2^{5/3}/81.

The leading term is about two thirds of R. The series (5) still converges to this R at h = 1, but slowly: the terms through the eleventh derivative give about 93% of it. In an atom with other electrons of the same spin, their density ρ₀ softens the divergence. With ρ↑ = ρ₀ + n|ψ_c|², three differentiations give

E_x''' = (8/27)C∫|ψ_c|⁶ρ↑^{−5/3} dr > 0.

Two more differentiations multiply the coefficient by (−5/3)(−8/3), which is positive, and so does each later pair. At frozen orbitals all odd exchange terms from the third onward therefore add with the same sign, and the third derivative alone underestimates the exchange part of R.

Frozen orbitals also show where R comes from. Let E_f(n) be the energy with the orbitals of n = 1/2 kept at every n. The density is then linear in n, the kinetic and external energies are linear, and the Hartree energy is quadratic. For a quadratic function the midpoint slope gives the end-point difference without error, so the frozen part of R comes from exchange and correlation alone. The rest is relaxation. The function W = E − E_f vanishes at n = 1/2 together with its slope, since both energies have the slope ε(1/2) there. It contributes W(1) − W(0), in which its even part about the midpoint cancels.

Both derivations need one smooth branch of solutions. Suppose that a valence level crossing makes ε jump by D at n₀ < 1/2 while E stays continuous. The integral of ε gains D(1 − n₀) and the midpoint value gains D, so R gains −Dn₀, an error of first order in D that no third derivative describes. Equivalent atoms that can share the hole pose a similar danger, because the hole may change from spread out to localized as n varies.

The reference level does not affect R. If the electron goes to a large reservoir at chemical potential μ instead of to vacuum, the energy becomes E(n) + (1 − n)μ. The added term is linear in n: it changes B to B + μ and leaves the second and higher derivatives alone.

**Mg 1s in a metal cluster and in an oxidized unit**

The metal is represented by a tetrahedral Mg4 cluster with edge 3.2 Å. This is a closed-shell molecule with a Kohn-Sham gap of nearly 2 eV, not a metal: it has no Fermi-level electrons to screen the hole, and "metal" below is only its label. The probed atom has all its electrons and an uncontracted def2-SVP basis. The other three carry the LANL2DZ effective core potential and basis; having no 1s orbital, they leave the hole one possible site. Oxidized magnesium is represented by linear HO-Mg-OH, with Mg-O 1.8 Å, O-H 0.96 Å, the same basis on Mg, 6-31G* on oxygen and 6-31G on hydrogen. The functional is the spin-polarized local density approximation (LDA), with Slater exchange and VWN correlation. Geometry and functional are held fixed as n changes.

For the metal at half occupation, the slope of the total energy from a central difference with step 0.01 is −1300.8110 eV, and the eigenvalue is −1300.8117 eV. The difference of 0.0007 eV is the error of the difference formula itself, (0.01)²E'''/6 with E''' = 43.35 eV. Numerical integration of the eigenvalue as in (4) gives B = 1298.613 eV, the same as the total-energy difference.

The results for the two clusters, in eV, are:

Metal: B = 1298.613, −ε(1/2) = 1300.812, R = 2.198.
Oxide: B = 1301.046, −ε(1/2) = 1303.244, R = 2.199.

For the metal, the first two terms of (5) are

43.35/24 + 0.304 = 1.806 + 0.304 = 2.110 eV.

Both derivatives are finite differences of eigenvalues spaced 1/8 apart in n, and the fifth-derivative term is good only to roughly a tenth of its value. The third derivative supplies about 82% of R, the fifth roughly an eighth, and higher terms the rest. Narrowing the interval to h = 1/4 should leave

R(h)/h³ = 1.806 + 0.304/16 = 1.825 eV,

and the value from total energies is 1.825 eV, uncertain by about one unit in the last digit. Between h = 1/2 and h = 1/4, R follows a power 3.04 of h, close to the cubic law.

The frozen-orbital part of R in the metal is 2.538 eV and relaxation contributes −0.340 eV. In the oxide they are 2.549 and −0.350 eV. In these LDA clusters, then, R is mainly the non-quadratic dependence of exchange and correlation on core occupation. The smallest gap between occupied and empty valence levels of one spin at the computed occupations is 1.43 eV in the metal and 3.10 eV in the oxide, so no crossing was met there.

The shifts are

from total energies: 1301.046 − 1298.613 = 2.433 eV (0.179 Ry),
from half-occupied levels: 2.433 eV (0.179 Ry),
from fully occupied levels: 0.006 eV.

An error of 2.2 eV in each binding energy has cancelled to about 0.0001 eV in the shift. This is better than the third derivatives alone suggest: their difference divided by 24 is −0.005 eV, and the fifth derivatives return roughly +0.002 to +0.004 eV, depending on the difference formula and the convergence threshold, with higher orders supplying the rest. In this basis the leading term gives neither the size nor the sign of the remaining error, which results from cancellation among several orders. Each cluster was computed in one basis only, so these numbers do not show how far the shift or the remaining 0.0001 eV would change in a larger one.

The failure of the fully occupied levels is equally marked. They give −ε(1) = 1250.682 eV for the metal and 1250.688 eV for the oxide, about 48 and 50 eV below B. The correction that begins with E''(1)/2 in (6) differs by 2.4 eV between the clusters, and this is nearly the whole shift.

**From the clusters to an oxidized surface**

The reference so far is the LDA total-energy difference of the same small clusters. Measured core-level shifts of magnesium on oxidation are of the order of 1 eV, so the model value has the right sign and order of magnitude, but at least one omission may be as large as the shift itself. HO-Mg-OH has two oxygen neighbours at 1.8 Å, whereas crystalline MgO has six at roughly 2.1 Å. The surrounding ions act on the core electron, and negative oxygen neighbours lower B. With formal charges and Madelung constant 1.7476, this term is about −24.0 eV in the crystal and −21.6 eV in the unit, which would change the shift by −2.4 eV. Real ions carry less than their formal charges, so this is a scale and not a correction to be applied.

The solid outside the cluster also polarizes around the hole. A charge e at the centre of a cavity of radius a in a medium of dielectric constant κ induces a charge −(1 − 1/κ)e on the wall. The resulting energy, with the factor 1/2 of linear response, is −(1 − 1/κ)e²/(2a). For the metal, with κ → ∞ and a = 3.2 Å, it is about −2.2 eV. For the oxide, with a rough optical constant of 3 and a = 2.76 Å, it is about −1.7 eV. The shift would rise by 0.5 eV. The estimate is crude, since the hole in Mg4 sits at a corner and not at the centre.

Two other omissions largely cancel between the two clusters. The first-order scalar relativistic term of the 1s orbital alone adds 3.25 eV to B in the metal and differs by 0.0003 eV between the clusters; taken over the whole relaxed density change between n = 1 and n = 0, first-order relativity adds about 2.1 eV to B in the metal and about 0.02 eV to the shift. Replacing LDA by PBE at the LDA densities adds 6.32 eV to B in the metal, more than R itself, but 0.05 eV to the shift. A measured shift is moreover referred to the Fermi level, so it contains the change in μ and, for an oxide film, the band alignment and any charging. For this Mg 1s pair in LDA, the rough estimates of what the clusters omit (0.5 to 2.4 eV) are far larger than the error of the half-occupation formula in the shift (about 0.0001 eV in the basis used); that error was not computed for other basis sets, levels or environments. Most of the computed values are listed in the numerical output below.

Table of computed values

```
Mg-Mg edge, Mg-O, O-H (A): 3.2 1.8 0.96
Janak, metal n=1/2: dE/dn = -1300.8110 eV, eps = -1300.8117 eV
metal: -integral of eps = 1298.613 eV, E(0)-E(1) = 1298.613 eV
metal: B from total energies = 1298.613 eV
metal: -eps(1/2) = 1300.812 eV
metal: -eps(1) = 1250.682 eV
metal: R = 2.198 eV
metal: third derivative = 43.35 eV, /24 = 1.806 eV
metal: fifth derivative/1920 = 0.304 eV
metal: R(h=1/4)*64 = 1.825 eV
metal: power of h from h=1/2, 1/4 = 3.044
metal: frozen-orbital (xc) part of R = 2.538 eV
metal: relaxation part of R = -0.340 eV
metal: smallest HOMO-LUMO gap = 1.43 eV
oxide: B from total energies = 1301.046 eV
oxide: -eps(1/2) = 1303.244 eV
oxide: -eps(1) = 1250.688 eV
oxide: R = 2.199 eV
oxide: third derivative = 43.22 eV, /24 = 1.801 eV
oxide: fifth derivative/1920 = 0.308 eV
oxide: R(h=1/4)*64 = 1.821 eV
oxide: power of h from h=1/2, 1/4 = 3.043
oxide: frozen-orbital (xc) part of R = 2.549 eV
oxide: relaxation part of R = -0.350 eV
oxide: smallest HOMO-LUMO gap = 3.10 eV
shift, total energies = 2.433 eV = 0.1788 Ry
shift, half-occupied levels = 2.433 eV = 0.1788 Ry
shift, initial-state levels = 0.006 eV
R(oxide)-R(metal) = 0.0001 eV
difference of third derivatives/24 = -0.0052 eV
difference of fifth derivatives/1920 = 0.0036 eV
rough MgO inputs: Mg-O 2.1 A, optical constant 3.0
Madelung constant = 1.7476
site term in B, formal charges: crystal -23.97 eV, unit -21.56 eV
crystal minus unit = -2.40 eV
outer polarization in B: metal -2.25 eV, oxide -1.74 eV
polarization effect on shift = 0.51 eV
first-order relativity in B, metal = 3.25 eV
relativity effect on shift = 0.0003 eV
PBE minus LDA in B, metal = 6.32 eV
PBE minus LDA in shift = 0.051 eV
finer-grid effect on shift = -0.0000 eV
```
